# Young's energy distribution and the Nottingham inversion

**Student:** Field emission takes electrons out of a metal. Hot electrons leave most easily, so emission should cool the emitter. How can it heat?

**Lecturer:** The sign depends on the mean energy of the leaving electrons relative to the electrons that replace them. Let us derive it. Conventions first: $q>0$ is the elementary charge, $F>0$ the magnitude of the field at the surface, and $J>0$ the magnitude of the current density. $E_F$ is the chemical potential of the metal at temperature $T$, and all energies below are measured from it. An electron has total energy $\varepsilon=w+E_\perp$, where $w$ belongs to the motion along the surface normal and $E_\perp\ge 0$ to the motion parallel to the surface.

**Student:** And the premises?

**Lecturer:** There are six.

1. The metal has free-electron states of mass $m$ with two spins, and the surface is flat over the barrier width, so the parallel momentum is conserved.
2. The metal's states are filled by the Fermi function $f(\varepsilon)=1/(1+e^{\varepsilon/kT})$, and no electrons arrive from the vacuum.
3. The barrier is that of a uniform field plus the classical image force, with work function $\phi$.
4. The transmission probability is the semiclassical $e^{-G(w)}$, and $G$ is replaced by its linear expansion about $w=0$ at all energies that carry current. The band bottom is deep enough to be moved to $-\infty$.
5. $kT<d_F$, where $d_F$ is the energy scale that this expansion will define.
6. The replacement electrons enter from the circuit with mean energy $E_F$.

## The barrier and its energy scale

**Student:** Then start with premise 4. Where does the scale come from?

**Lecturer:** At distance $x$ from the surface, the barrier exceeds the normal energy by

$$U(x)=\phi-w-qFx-\frac{q^2}{16\pi\varepsilon_0x}.$$

Between the turning points $x_1,x_2$, where $U=0$, the semiclassical exponent is

$$G(w)=\frac{2\sqrt{2m}}{\hbar}\int_{x_1}^{x_2}\sqrt{U(x)}\,dx .$$

Differentiate with respect to $w$. The turning points move, but their boundary terms vanish because $\sqrt U=0$ there. What remains is

$$\frac{dG}{dw}=-\frac{\sqrt{2m}}{\hbar}\int_{x_1}^{x_2}\frac{dx}{\sqrt{U(x)}} .$$

We define $1/d_F=-dG/dw$ at $w=0$. With $G_F=G(0)$ and $\mathcal T_F=e^{-G_F}$, the linear expansion gives

$$e^{-G(w)}\to \mathcal T_F\,e^{w/d_F}.$$

**Student:** That integral still hides the field dependence.

**Lecturer:** Scale it. Put $x=(\phi/qF)\,s$ and define

$$y=\frac{1}{\phi}\sqrt{\frac{q^3F}{4\pi\varepsilon_0}} .$$

At $w=0$ this turns $U$ into $\phi\,(1-s-y^2/4s)$. Its zeros are $s_\pm=(1\pm r)/2$ with $r=\sqrt{1-y^2}$, which are real and distinct for $y<1$. Hence

$$\frac1{d_F}=\frac{\sqrt{2m\phi}}{\hbar qF}\int_{s_-}^{s_+}\frac{ds}{\sqrt{1-s-y^2/4s}}
=\frac{2t\sqrt{2m\phi}}{\hbar qF},$$

where $t$ is half the integral over $s$. Solving for the scale,

$$d_F=\frac{\hbar qF}{2t\sqrt{2m\phi}} .$$

**Student:** The integrand blows up at both ends. Can you evaluate $t$ safely?

**Lecturer:** Yes. Multiply numerator and denominator by $\sqrt s$, so that the denominator becomes $\sqrt{(s_+-s)(s-s_-)}$. Then substitute $s=s_\theta=(1+r\cos\theta)/2$. The denominator is now $\tfrac12 r\sin\theta$, and $|ds|=\tfrac12 r\sin\theta\,d\theta$. The singular factors cancel:

$$t=\frac12\int_0^\pi\sqrt{s_\theta}\,d\theta .$$

The same substitution in $G_F$ puts the factor $\tfrac12 r\sin\theta$ in the numerator instead, which gives

$$G_F=\frac{\phi\sqrt{2m\phi}}{\hbar qF}\,\frac{r^2}{2}\int_0^\pi\frac{\sin^2\theta}{\sqrt{s_\theta}}\,d\theta .$$

## Counting the electrons

**Student:** Transmission depends on $w$, but the Fermi function depends on $\varepsilon$. Which energy does the distribution refer to?

**Lecturer:** The total energy, because that is what an electron carries out of the metal. Count channels. For one parallel momentum and one spin, the density of states in the normal wave number $k_x$ is $dk_x/2\pi$ per length, and the velocity is $\hbar^{-1}dw/dk_x$. Their product is $dw/h$, so the channel carries the current $(q/h)\,e^{-G}f\,dw$. The number of parallel states per area, with both spins, is

$$2\,\frac{d^2k_\perp}{(2\pi)^2}=\frac{m}{\pi\hbar^2}\,dE_\perp .$$

The product of the constants is $qm/(\pi\hbar^2h)=4\pi mq/h^3$. Therefore

$$J=\frac{4\pi mq}{h^3}\int dw\int_0^\infty dE_\perp\;\mathcal T_F\,e^{w/d_F}f(w+E_\perp).$$

Now change variables from $(w,E_\perp)$ to $(w,\varepsilon)$. The Jacobian is 1, and $E_\perp\ge0$ becomes $w\le\varepsilon$. The Fermi function leaves the inner integral:

$$J=\frac{4\pi mq}{h^3}\int_{-\infty}^{\infty}d\varepsilon\,f(\varepsilon)\int_{-\infty}^{\varepsilon}dw\,\mathcal T_F\,e^{w/d_F}.$$

The inner integral is $\mathcal T_F\,d_F\,e^{\varepsilon/d_F}$. So the current density per unit total energy is

$$\boxed{\,j(\varepsilon)=\frac{4\pi mq\,d_F}{h^3}\,\mathcal T_F\,\frac{e^{\varepsilon/d_F}}{1+e^{\varepsilon/kT}}\,}$$

This is Young's distribution.

**Student:** I could have guessed the energy dependence by multiplying $f(\varepsilon)$ by the transmission at $\varepsilon$.

**Lecturer:** You would get the right shape here because the integral of an exponential is again that exponential. You would miss the factor $d_F$, which comes from summing over all ways to divide $\varepsilon$ between normal and parallel motion.

## The total current

**Student:** For large positive $\varepsilon$ the first exponential grows. Why does the integral converge?

**Lecturer:** Set $p=kT/d_F$ and $u=\varepsilon/kT$. We need

$$I_p=\int_{-\infty}^{\infty}\frac{e^{pu}}{1+e^u}\,du .$$

The integrand behaves as $e^{-(1-p)u}$ at large positive $u$ and as $e^{pu}$ at large negative $u$. Both tails decay for $0<p<1$, which is premise 5.

Evaluate $I_p$ on a rectangle in the complex plane with its lower side on the real axis and its upper side at height $2\pi$. The vertical sides vanish as they move to infinity, by the same two decay laws. On the upper side the integrand is $e^{2\pi ip}$ times its value on the real axis, and that side is traversed backwards. The enclosed pole at $u=i\pi$ has residue $e^{i\pi p}/e^{i\pi}=-e^{i\pi p}$. The residue theorem gives

$$(1-e^{2\pi ip})\,I_p=-2\pi i\,e^{i\pi p}.$$

Divide by $e^{i\pi p}$ and use $e^{-i\pi p}-e^{i\pi p}=-2i\sin\pi p$:

$$I_p=\frac{\pi}{\sin\pi p}.$$

Since $d\varepsilon=kT\,du$ and $kT=p\,d_F$, the current density is

$$\boxed{\,J=\frac{4\pi mq\,d_F^2}{h^3}\,\mathcal T_F\,\frac{\pi p}{\sin\pi p}\,}$$

The last factor tends to 1 as $p\to0$, so it is the gain over the zero-temperature current at the same $\phi$ and $F$.

## The mean energy

**Student:** Now the heat. Do I need another contour?

**Lecturer:** A derivative is enough. Let $\beta=1/d_F$ and hold $T$ fixed. Define

$$Z(\beta)=\int_{-\infty}^{\infty}\frac{e^{\beta\varepsilon}}{1+e^{\varepsilon/kT}}\,d\varepsilon=\frac{\pi kT}{\sin(\pi kT\beta)} .$$

Differentiating under the integral brings down a factor $\varepsilon$. This is allowed because the tails still decay exponentially, uniformly for $\beta$ in any closed interval inside $(0,1/kT)$. The constant prefactors of $j$ cancel in the mean, so

$$\bar\varepsilon=\frac{\int\varepsilon\,j\,d\varepsilon}{\int j\,d\varepsilon}=\frac{d\ln Z}{d\beta}=-\pi kT\cot(\pi kT\beta).$$

In terms of $p$,

$$\boxed{\,\bar\varepsilon=-d_F\,\pi p\cot\pi p\,}$$

**Student:** As $p\to0$, $\pi p\cot\pi p$ tends to 1. So a cold emitter loses electrons that lie, on average, $d_F$ below $E_F$?

**Lecturer:** Yes. At zero temperature the states above $E_F$ are empty, and the emitted electrons come from an exponential tail below it. Each vacancy is filled by an electron with mean energy $E_F$. In steady state the emitter gains $E_F-(E_F+\bar\varepsilon)=-\bar\varepsilon$ per emitted electron. The Nottingham heat delivered per area and time is therefore

$$P=-\frac{J\,\bar\varepsilon}{q}=\frac{J\,d_F}{q}\,\pi p\cot\pi p .$$

This answers your first objection: hot electrons do tunnel more easily, but at low temperature there are too few of them to raise the mean above $E_F$.

## The inversion

**Student:** I would expect the sign to change when $kT$ equals $d_F$, where the two exponentials have the same scale.

**Lecturer:** The cotangent decides. It is positive for $0<p<\tfrac12$, zero at $p=\tfrac12$ and negative for $\tfrac12<p<1$. Emission heats in the first range and cools in the last. The inversion lies at

$$\boxed{\,kT^*=\frac{d_F}{2}\,}$$

At your point, $p=1$, the upper tail of the distribution no longer decays and the integral for $J$ diverges.

**Student:** Can I see the one half without the cotangent?

**Lecturer:** Put $p=\tfrac12$ into the distribution and divide numerator and denominator by $e^{u/2}$:

$$\frac{e^{u/2}}{1+e^u}=\frac{1}{2\cosh(u/2)} .$$

This is even in $u$. Electrons above and below $E_F$ leave with equal weight, so the mean is zero.

**Student:** Then I could read the heat from the position of the peak.

**Lecturer:** You could read its sign, but not its size. Setting the logarithmic derivative of $e^{pu}/(1+e^u)$ to zero gives $p=e^u/(1+e^u)$, so the peak lies at

$$\varepsilon_{\rm peak}=kT\ln\frac{p}{1-p}.$$

It crosses $E_F$ at $p=\tfrac12$ together with the mean. As $p\to0$ at fixed $d_F$, however, the peak tends to $E_F$ while the mean tends to $-d_F$.

## A copper nanoprotrusion

**Student:** Give me numbers for a copper tip.

**Lecturer:** Take a local field of 8 V/nm and a temperature of 1000 K. We assume that the apex is a (100) facet and that the premises above hold there. The compiled work function of Cu(100) is 4.73 eV (Patra 2017, temperature not stated), and we use it at all temperatures below. The free-electron mass serves as $m$.

| Quantity | Value |
|---|---|
| $y$ | 0.718 |
| $t$ | 1.072 |
| Barrier width at $E_F$, $r\phi/qF$ | 0.412 nm |
| $\mathcal T_F$ | 0.0235 |
| $d_F$ | 0.335 eV |
| $p=kT/d_F$ | 0.257 |
| Thermal gain $\pi p/\sin\pi p$ | 1.12 |
| $J$ | 4.77 × 10¹¹ A/m² |
| $\varepsilon_{\rm peak}$ | −0.0913 eV |
| $\bar\varepsilon$ | −0.259 eV |
| $P$ | 1.23 × 10¹¹ W/m² |

**Student:** The semiclassical exponent needs two turning points. Do some electrons pass above the barrier?

**Lecturer:** The maximum of the barrier lies at $\phi(1-y)$, which is 1.34 eV above $E_F$. An electron's normal energy cannot exceed its total energy. So the share of $J$ with normal energy above the maximum is at most the share of $j(\varepsilon)$ above it, which in this model is 3.1 × 10⁻⁶ at 1000 K.

**Student:** So the tip is on the heating side, and the inversion is still some way off?

**Lecturer:** Yes, since $p<\tfrac12$. Each emitted electron leaves 0.259 eV of heat behind on average. With the same $\phi$ and $F$, the inversion temperature is

$$T^*=\frac{d_F}{2k},$$

which comes to 1940 K. This number belongs to the model barrier. The premises contain no melting, so it makes no claim that copper is solid at that temperature. At 1000 K and 8 V/nm, the model gives Nottingham heating.